# Anisotropic and antisymmetric J coupling in the spectrum of an axial pair: a numerical check

```python
"""Anisotropic and antisymmetric J coupling in a pair of spins 1/2.

Result under test: H/h = -nu_I Iz - nu_S Sz + I.T.S, T = dipolar + J tensor.
For J coaxial with the pair axis n, the symmetric part of T is
    Jiso*1 - Deff*(3 n n - 1),   Deff = D - DeltaJ/3,
    D = mu0 hbar gamma_I gamma_S / (8 pi^2 r^3),  DeltaJ = Jpar - Jperp.
At high field the antisymmetric part a.(I x S) has no first-order effect on
the spectrum unless the levels that it connects are degenerate.
All couplings are in Hz; the field is along z and n lies in the xz plane.
theta: angle between n and the field; a: antisymmetric coupling vector.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

# Spin operators of the pair, basis order: aa, ab, ba, bb
half = [np.array([[0, 1], [1, 0]], complex) / 2,
        np.array([[0, -1j], [1j, 0]]) / 2,
        np.array([[1, 0], [0, -1]], complex) / 2]
I_ops = [np.kron(m, np.eye(2)) for m in half]
S_ops = [np.kron(np.eye(2), m) for m in half]

# Exact second derivatives of 1/r: the definition of the dipole interaction
x, y, z = sp.symbols("x y z", real=True)
hessian_inverse_r = sp.lambdify(
    (x, y, z), sp.hessian(1 / sp.sqrt(x**2 + y**2 + z**2), (x, y, z)), "numpy")

gamma_I = const.physical_constants["proton gyromag. ratio"][0]
gamma_ratio = 0.4
gamma_S = gamma_ratio * gamma_I
dipole_prefactor = const.mu_0 * const.hbar * gamma_I * gamma_S / (8 * np.pi**2)


def axis_vector(theta):
    return np.array([np.sin(theta), 0.0, np.cos(theta)])


def dipolar_tensor(theta, r):
    hess = np.array(hessian_inverse_r(*axis_vector(theta)), float)
    return -dipole_prefactor / r**3 * hess


def axial_tensor(theta, iso, aniso):
    """Rotate diag(perp, perp, par) from its principal frame to the lab."""
    c, s = np.cos(theta), np.sin(theta)
    rot = np.array([[c, 0, s], [0, 1, 0], [-s, 0, c]])
    principal = np.diag([iso - aniso / 3, iso - aniso / 3, iso + 2 * aniso / 3])
    return rot @ principal @ rot.T


def antisymmetric_tensor(a):
    return np.array([[0, a[2], -a[1]], [-a[2], 0, a[0]], [a[1], -a[0], 0]])


def hamiltonian(nu_1, nu_2, T):
    H = -nu_1 * I_ops[2] - nu_2 * S_ops[2]
    for i in range(3):
        for j in range(3):
            H = H + T[i, j] * I_ops[i] @ S_ops[j]
    return H


def spectrum(H, detector, window=None):
    """Rows (frequency, 4*|matrix element|^2), sorted by frequency."""
    energy, vec = np.linalg.eigh(H)
    moment = vec.conj().T @ detector @ vec
    rows = [(energy[n] - energy[m], 4 * abs(moment[m, n])**2)
            for m in range(4) for n in range(m + 1, 4)]
    if window is not None:
        rows = [q for q in rows if window[0] < q[0] < window[1]]
    return np.array(sorted(rows))


def I_doublet(nu_I, nu_S, T):
    lines = spectrum(hamiltonian(nu_I, nu_S, T), I_ops[0],
                     (0.9 * nu_I, 1.1 * nu_I))
    assert len(lines) == 2
    return lines[1, 0] - lines[0, 0], lines[:, 0].mean() - nu_I


# ---- Form of J allowed by a threefold axis, and by an added mirror plane
general = np.random.default_rng(3).normal(size=(3, 3))
averaged = np.zeros((3, 3))
for k in range(3):
    c, s = np.cos(2 * np.pi * k / 3), np.sin(2 * np.pi * k / 3)
    rot = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])
    averaged += rot @ general @ rot.T / 3
assert abs(averaged[0, 0] - averaged[1, 1]) < 1e-12
assert abs(averaged[0, 1] + averaged[1, 0]) < 1e-12
assert np.max(np.abs([averaged[:2, 2], averaged[2, :2]])) < 1e-12
assert abs(averaged[0, 1]) > 1e-3      # a along the axis survives
mirror = np.diag([1.0, -1.0, 1.0])
with_mirror = (averaged + mirror @ averaged @ mirror.T) / 2
assert np.allclose(with_mirror, np.diag(np.diag(with_mirror)), atol=1e-12)

# ---- Unlike pair: model parameters
r = 2.0 * const.angstrom
J_iso, delta_J, B0 = 800.0, 1500.0, 5.0
nu_I = gamma_I * B0 / (2 * np.pi)
nu_S = gamma_ratio * nu_I
D = dipole_prefactor / r**3
D_eff = D - delta_J / 3
r_apparent = (dipole_prefactor / D_eff)**(1 / 3)

print("UNLIKE PAIR (model)")
print(f"r = {r/const.angstrom:.3f} angstrom, gamma_S/gamma_I = {gamma_ratio:.2f}")
print(f"Jiso = {J_iso:.1f} Hz, Delta J = {delta_J:.1f} Hz")
print(f"J_par = {J_iso+2*delta_J/3:.1f} Hz, J_perp = {J_iso-delta_J/3:.1f} Hz")
print(f"B0 = {B0:.1f} T")
print(f"nu_I = {nu_I/1e6:.3f} MHz, nu_S = {nu_S/1e6:.3f} MHz")
print(f"D = {D:.2f} Hz")
print(f"D_eff = {D_eff:.2f} Hz")
print(f"apparent r if Delta J is ignored = {r_apparent/const.angstrom:.4f} angstrom")
print(f"relative error of that r = {100*(r_apparent/r-1):.2f} percent")

print("angle/deg, T_zz formula/Hz, I splitting from diagonalization/Hz")
for degrees in (0, 30, 60, 90):
    theta = np.radians(degrees)
    T = dipolar_tensor(theta, r) + axial_tensor(theta, J_iso, delta_J)
    T_zz_formula = J_iso - D_eff * (3 * np.cos(theta)**2 - 1)
    splitting, _ = I_doublet(nu_I, nu_S, T)
    assert abs(splitting - abs(T_zz_formula)) < 1e-3
    print(f"{degrees:3d}  {T_zz_formula:10.2f}  {splitting:10.2f}")

# ---- Different r and DeltaJ, same Deff: same spectrum at any field
theta = np.radians(30)
T_true = dipolar_tensor(theta, r) + axial_tensor(theta, J_iso, delta_J)
T_alias = dipolar_tensor(theta, r_apparent) + axial_tensor(theta, J_iso, 0.0)
T_ignored = dipolar_tensor(theta, r) + axial_tensor(theta, J_iso, 0.0)
detector_pair = I_ops[0] + gamma_ratio * S_ops[0]
for scale in (1.0, 2e-5):
    first, second = [spectrum(hamiltonian(scale * nu_I, scale * nu_S, t),
                              detector_pair) for t in (T_true, T_alias)]
    assert np.allclose(first, second, rtol=0, atol=1e-5)
zero_field = [np.linalg.eigvalsh(hamiltonian(0, 0, t))
              for t in (T_true, T_alias, T_ignored)]
assert np.allclose(zero_field[0], zero_field[1], rtol=0, atol=1e-7)
assert np.max(np.abs(zero_field[0] - zero_field[2])) > 10

# ---- A tilted J tensor in general makes the total tensor biaxial
tilt_deg = 20
T_tilted = (dipolar_tensor(theta, r)
            + axial_tensor(theta + np.radians(tilt_deg), J_iso, delta_J))
principal_true = np.linalg.eigvalsh(T_true)
principal_tilted = np.linalg.eigvalsh(T_tilted)
assert principal_true[2] - principal_true[1] < 1e-7
assert principal_tilted[2] - principal_tilted[1] > 10
print(f"J tilted by {tilt_deg} deg: principal values of T/Hz")
print("  " + "  ".join(f"{v:.2f}" for v in principal_tilted))
print("J coaxial: principal values of T/Hz")
print("  " + "  ".join(f"{v:.2f}" for v in principal_true))

# ---- Antisymmetric part, unlike pair at high field


def second_order_shift(nu_1, nu_2, T):
    q0 = (T[0, 0] + T[1, 1] + 1j * (T[0, 1] - T[1, 0])) / 4
    q2 = (T[0, 0] - T[1, 1] - 1j * (T[0, 1] + T[1, 0])) / 4
    return ((T[0, 2]**2 + T[1, 2]**2) / (8 * nu_1)
            + abs(q0)**2 / (nu_1 - nu_2) + abs(q2)**2 / (nu_1 + nu_2))


a_size = 500.0
directions = {"along n": axis_vector(theta), "along y": np.array([0.0, 1.0, 0.0])}
split_0, centre_0 = I_doublet(nu_I, nu_S, T_true)
print(f"ANTISYMMETRIC PART, unlike pair, 30 deg, |a| = {a_size:.1f} Hz")
print(f"a = 0: splitting {split_0:.4f} Hz, centre shift {centre_0:.5f} Hz")
for label, direction in directions.items():
    odd_part = []
    for field_factor in (1, 2):
        centres = []
        for sign in (1, -1):
            T = T_true + antisymmetric_tensor(sign * a_size * direction)
            split, centre = I_doublet(field_factor * nu_I, field_factor * nu_S, T)
            assert abs(split - split_0) < 1e-4
            predicted = second_order_shift(field_factor * nu_I,
                                           field_factor * nu_S, T)
            assert abs(centre - predicted) < 1e-5
            centres.append(centre)
            if field_factor == 1:
                print(f"{'+' if sign > 0 else '-'}a {label}: splitting "
                      f"{split:.4f} Hz, shift {centre:.5f} Hz")
        odd_part.append(centres[0] - centres[1])
    if label == "along n":
        assert abs(odd_part[0]) < 2e-6
    else:
        linear_law = -T_true[0, 2] * a_size / (2 * nu_I)
        assert abs(odd_part[0] / linear_law - 1) < 1e-2
        assert abs(odd_part[0] / odd_part[1] - 2) < 2e-2
        print(f"shift(+a)-shift(-a), a along y: {odd_part[0]:.5f} Hz")
        print(f"same at twice the field: {odd_part[1]:.5f} Hz")

# ---- Low field, detection along x (in the plane of n and the field):
# spectrum even in a when a is along n, not for a general direction of a
B_low = 1e-4
low_I, low_S = nu_I * B_low / B0, nu_S * B_low / B0
change = {}
for label, direction in directions.items():
    plus, minus = [spectrum(hamiltonian(
        low_I, low_S, T_true + antisymmetric_tensor(s * a_size * direction)),
        detector_pair) for s in (1, -1)]
    change[label] = np.max(np.abs(plus[:, 0] - minus[:, 0]))
    if label == "along n":
        assert np.allclose(plus, minus, rtol=0, atol=1e-7)
assert change["along y"] > 1
print(f"field {B_low*1e3:.2f} mT: largest line change on a -> -a")
print(f"  a along n: {change['along n']:.4f} Hz, a along y: {change['along y']:.2f} Hz")

# ---- Like pair: full laboratory Hamiltonian against the closed formulas


def like_pair(J, Deff, shift_difference, a_axis):
    """Return numerical lines (offset, intensity), W, P, Tzz, a_z."""
    # Only Deff matters, so it is put in through the anisotropy -3*Deff.
    T = (axial_tensor(theta, J, -3 * Deff)
         + antisymmetric_tensor(a_axis * axis_vector(theta)))
    H = hamiltonian(nu_I + shift_difference / 2, nu_I - shift_difference / 2, T)
    lines = spectrum(H, I_ops[0] + S_ops[0], (nu_I - 1e5, nu_I + 1e5))
    lines[:, 0] -= nu_I
    p2_twice = 3 * np.cos(theta)**2 - 1
    T_zz = J - Deff * p2_twice
    P = J + Deff * p2_twice / 2
    a_z = a_axis * np.cos(theta)
    W = np.sqrt(shift_difference**2 + P**2 + a_z**2)
    formula = []
    for s in (1, -1):
        formula.append((-T_zz / 2 + s * W / 2, 1 + s * P / W))
        formula.append((T_zz / 2 - s * W / 2, 1 + s * P / W))
    formula = np.array(sorted(formula))
    assert lines.shape == formula.shape
    assert np.max(np.abs(lines[:, 0] - formula[:, 0])) < 0.05
    assert np.max(np.abs(lines[:, 1] - formula[:, 1])) < 1e-3
    return lines, W, P, T_zz, a_z


J_like, D_like, delta_like, a_like = 200.0, 1000.0, 1500.0, 300.0
print("LIKE PAIR (model), 30 deg")
print(f"Jiso = {J_like:.1f} Hz, D_eff = {D_like:.1f} Hz, delta = {delta_like:.1f} Hz")
outer = []
for a_axis in (0.0, a_like / 2, a_like):
    lines, W, P, T_zz, a_z = like_pair(J_like, D_like, delta_like, a_axis)
    outer.append(lines[-1, 0])
    if a_axis == 0:
        print(f"T_zz = {T_zz:.2f} Hz, P = {P:.2f} Hz")
    print(f"a = {a_axis:.1f} Hz: a_z = {a_z:.2f} Hz, W = {W:.2f} Hz")
    print("  offsets/Hz: " + "  ".join(f"{v:.2f}" for v in lines[:, 0]))
    print("  intensities: " + "  ".join(f"{v:.4f}" for v in lines[:, 1]))
growth = (outer[2] - outer[0]) / (outer[1] - outer[0])
# Exactly 4 only for vanishing a; the next term is of relative size (a/W)^2.
assert abs(growth - 4) < 0.1
print(f"outer-line shift ratio on doubling a = {growth:.3f}")

# Equivalent shifts but nonzero P: still covered by the same formula
like_pair(J_like, D_like, 0.0, a_like)

# Exception: no shift difference and P = 0, so the effect is linear in a
J_special = -D_like * (3 * np.cos(theta)**2 - 1) / 2
gaps = []
for a_axis in (a_like / 2, a_like):
    lines, W, P, T_zz, a_z = like_pair(J_special, D_like, 0.0, a_axis)
    gaps.append(lines[-1, 0] - lines[-2, 0])
    assert abs(gaps[-1] - abs(a_z)) < 0.05
assert abs(gaps[1] / gaps[0] - 2) < 2e-3
print(f"Exception: delta = 0, Jiso = {J_special:.1f} Hz, P = {abs(P):.1f} Hz")
print(f"  line gap at a = {a_like/2:.1f} Hz: {gaps[0]:.2f} Hz")
print(f"  line gap at a = {a_like:.1f} Hz: {gaps[1]:.2f} Hz")

print("all good")
```

Running it gives:

```
UNLIKE PAIR (model)
r = 2.000 angstrom, gamma_S/gamma_I = 0.40
Jiso = 800.0 Hz, Delta J = 1500.0 Hz
J_par = 1800.0 Hz, J_perp = 300.0 Hz
B0 = 5.0 T
nu_I = 212.887 MHz, nu_S = 85.155 MHz
D = 6006.01 Hz
D_eff = 5506.01 Hz
apparent r if Delta J is ignored = 2.0588 angstrom
relative error of that r = 2.94 percent
angle/deg, T_zz formula/Hz, I splitting from diagonalization/Hz
  0   -10212.02    10212.02
 30    -6082.51     6082.51
 60     2176.50     2176.50
 90     6306.01     6306.01
J tilted by 20 deg: principal values of T/Hz
  -10401.25  6306.01  6495.24
J coaxial: principal values of T/Hz
  -10212.02  6306.01  6306.01
ANTISYMMETRIC PART, unlike pair, 30 deg, |a| = 500.0 Hz
a = 0: splitting 6082.5100 Hz, centre shift 0.06882 Hz
+a along n: splitting 6082.5100 Hz, shift 0.06923 Hz
-a along n: splitting 6082.5100 Hz, shift 0.06923 Hz
+a along y: splitting 6082.5100 Hz, shift 0.07317 Hz
-a along y: splitting 6082.5100 Hz, shift 0.06477 Hz
shift(+a)-shift(-a), a along y: 0.00840 Hz
same at twice the field: 0.00420 Hz
field 0.10 mT: largest line change on a -> -a
  a along n: 0.0000 Hz, a along y: 617.25 Hz
LIKE PAIR (model), 30 deg
Jiso = 200.0 Hz, D_eff = 1000.0 Hz, delta = 1500.0 Hz
T_zz = -1050.00 Hz, P = 825.00 Hz
a = 0.0 Hz: a_z = 0.00 Hz, W = 1711.91 Hz
  offsets/Hz: -1380.95  -330.95  330.95  1380.95
  intensities: 1.4819  0.5181  0.5181  1.4819
a = 150.0 Hz: a_z = 129.90 Hz, W = 1716.83 Hz
  offsets/Hz: -1383.41  -333.41  333.42  1383.42
  intensities: 1.4805  0.5195  0.5195  1.4805
a = 300.0 Hz: a_z = 259.81 Hz, W = 1731.51 Hz
  offsets/Hz: -1390.75  -340.75  340.76  1390.76
  intensities: 1.4765  0.5235  0.5235  1.4765
outer-line shift ratio on doubling a = 3.983
Exception: delta = 0, Jiso = -625.0 Hz, P = 0.0 Hz
  line gap at a = 150.0 Hz: 129.90 Hz
  line gap at a = 300.0 Hz: 259.81 Hz
all good
```
